# Gibbs-Duhem tracing of a van der Waals vapour-pressure curve: a program that tests the result

```python
"""
Vapour-pressure curve of a van der Waals fluid by Gibbs-Duhem integration.

Result under test: with x = Tc/T and y = ln(p/pc), the coexistence curve obeys
    dy/dx = -(dh/RT) / (x dZ),   dZ = p (v_vap - v_liq) / RT,
dh being the heat of vaporization.  Every orbit of this equation conserves
D = (mu_vap - mu_liq)/RT, so small errors of ln p scale as 1/dZ.
The reference is an independent Maxwell equal-area construction.

Reduced variables: t = T/Tc, p = pressure/pc, v = volume/vc,
    p = 8 t/(3 v - 1) - 3/v**2,   p v (real units)/RT = 3 p v/(8 t).
"""
import math
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants
from scipy.optimize import brentq

R = constants.R
TORR = constants.torr
NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)


def root(func, lo, hi):
    return brentq(func, lo, hi, xtol=1e-14, rtol=1e-14)


def pressure(v, t):
    return 8 * t / (3 * v - 1) - 3 / v**2


def integrate_volume(func, v1, v2):
    """Gauss quadrature of func(v) dv on a logarithmic volume scale."""
    half = 0.5 * math.log(v2 / v1)
    v = np.exp(0.5 * math.log(v1 * v2) + half * NODES)
    return half * float(np.sum(WEIGHTS * v * func(v)))


# ---------- reference: Maxwell equal-area construction ----------
def spinodal_volumes(t):
    def stationary(v):
        return 4 * t * v**3 - (3 * v - 1)**2
    return root(stationary, 1 / 3, 1.0), root(stationary, 1.0, 3 / t)


def maxwell(t):
    """Return ln p, v_liq, v_vap from equal areas on the isotherm."""
    s_liq, s_vap = spinodal_volumes(t)

    def volumes(p):
        v_liq = root(lambda v: pressure(v, t) - p, (1 + 1e-9) / 3, s_liq)
        v_vap = root(lambda v: pressure(v, t) - p, s_vap,
                     8 * t / (3 * p) + 1 / 3)
        return v_liq, v_vap

    def area(log_p):
        p = math.exp(log_p)
        v1, v2 = volumes(p)
        return integrate_volume(lambda v: pressure(v, t), v1, v2) - p * (v2 - v1)

    p_low = max(pressure(s_liq, t) * (1 + 1e-9), 1e-8)
    p_high = pressure(s_vap, t) * (1 - 1e-9)
    log_p = root(area, math.log(p_low), math.log(p_high))
    return (log_p,) + volumes(math.exp(log_p))


def maxwell_dz(t):
    log_p, v1, v2 = maxwell(t)
    return 3 * math.exp(log_p) * (v2 - v1) / (8 * t)


# ---------- Gibbs-Duhem integration ----------
def phase_volumes(t, p):
    """Liquid, middle and vapour volumes from the cubic in the density."""
    lin = (p + 8 * t) / 3 - 3
    const = (8 * t - 2 * p) / 3 - 2
    if 4 * lin**3 + 27 * const**2 >= 0:
        raise ValueError("only one phase at this temperature and pressure")
    arg = 1.5 * const / lin * math.sqrt(-3 / lin)
    angle = math.acos(max(-1.0, min(1.0, arg))) / 3
    result = []
    for k in range(3):
        r = 1 + 2 * math.sqrt(-lin / 3) * math.cos(angle - 2 * math.pi * k / 3)
        for _ in range(2):      # Newton polish, needed for a dilute vapour
            value = 3 * r**3 - 9 * r**2 + (p + 8 * t) * r - 3 * p
            r -= value / (9 * r**2 - 18 * r + p + 8 * t)
        result.append(1 / r)
    return result


def heat_and_dz(t, p):
    v_liq, _, v_vap = phase_volumes(t, p)
    dz = 3 * p * (v_vap - v_liq) / (8 * t)
    return dz + 9 / (8 * t) * (1 / v_liq - 1 / v_vap), dz


def slope(x, y):
    heat, dz = heat_and_dz(1 / x, math.exp(y))
    return -heat / (x * dz)


def heun_step(x, y, h):
    k1 = slope(x, y)
    return y + h * (k1 + slope(x + h, y + h * k1)) / 2


def rk4_step(x, y, h):
    k1 = slope(x, y)
    k2 = slope(x + h / 2, y + h * k1 / 2)
    k3 = slope(x + h / 2, y + h * k2 / 2)
    k4 = slope(x + h, y + h * k3)
    return y + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6


def trace(step, x0, y0, x1, n):
    h = (x1 - x0) / n
    ys = [y0]
    for k in range(n):
        ys.append(step(x0 + k * h, ys[-1], h))
    return ys


def reduced_mu(v, t):
    return -math.log(3 * v - 1) + 1 / (3 * v - 1) - 9 / (4 * t * v)


def mu_gap(t, p):
    v_liq, _, v_vap = phase_volumes(t, p)
    return reduced_mu(v_vap, t) - reduced_mu(v_liq, t)


def heun_error_coefficient(x0, x1, degree):
    """Accumulated Heun error of ln p divided by h**2, from Maxwell data."""
    dom = [min(x0, x1), max(x0, x1)]
    y = Chebyshev.interpolate(
        lambda xs: np.array([maxwell(1 / s)[0] for s in xs]), degree, dom)
    ln_dz = Chebyshev.interpolate(
        lambda xs: np.array([math.log(maxwell_dz(1 / s)) for s in xs]),
        degree, dom)
    s = 0.5 * (x0 + x1) + 0.5 * (x1 - x0) * NODES
    f = np.exp(ln_dz(s)) * (y.deriv(3)(s) / 12
                            + ln_dz.deriv(1)(s) * y.deriv(2)(s) / 4)
    return 0.5 * (x1 - x0) * float(np.sum(WEIGHTS * f)) / maxwell_dz(1 / x1)


# ---------- tests of the thermodynamic building blocks ----------
for t_test in (0.35, 0.7, 0.93):
    y_sat, v1, v2 = maxwell(t_test)
    p_off = 1.004 * math.exp(y_sat)          # deliberately off coexistence
    w1, _, w2 = phase_volumes(t_test, p_off)
    work = integrate_volume(lambda v: pressure(v, t_test), w1, w2)
    gap = 3 / (8 * t_test) * (p_off * (w2 - w1) - work)
    assert abs(gap - mu_gap(t_test, p_off)) < 1e-10
    d = 1e-3

    def energy_density(v):
        dpdt = (pressure(v, t_test + d) - pressure(v, t_test - d)) / (2 * d)
        return t_test * dpdt - pressure(v, t_test)
    du = 3 / (8 * t_test) * integrate_volume(energy_density, v1, v2)
    assert abs(du - 9 / (8 * t_test) * (1 / v1 - 1 / v2)) < 1e-9
    x_test, d = 1 / t_test, 1e-4
    numeric = (maxwell(1 / (x_test + d))[0] - maxwell(1 / (x_test - d))[0]) / (2 * d)
    v_mid = phase_volumes(t_test, math.exp(y_sat))[1]
    assert abs(numeric - slope(x_test, y_sat)) < 1e-6
    assert abs(-x_test * numeric - (1 + 3 * v_mid)) < 1e-5   # v_mid/b = 3 v_mid

# ---------- reduced trace towards the critical point ----------
t_a, t_b, t_c = 0.70, 0.96, 0.40
xa, xb, xc = 1 / t_a, 1 / t_b, 1 / t_c
ya, yb, yc = maxwell(t_a)[0], maxwell(t_b)[0], maxwell(t_c)[0]
dza, dzb, dzc = maxwell_dz(t_a), maxwell_dz(t_b), maxwell_dz(t_c)


def end_error(step, n):
    return trace(step, xa, ya, xb, n)[-1] - yb


order_heun = math.log2(abs(end_error(heun_step, 160) / end_error(heun_step, 320)))
order_rk4 = math.log2(abs(end_error(rk4_step, 80) / end_error(rk4_step, 160)))
assert abs(order_heun - 2) < 0.15
assert abs(order_rk4 - 4) < 0.4
coef_up = heun_error_coefficient(xa, xb, 22)
ratio_up = end_error(heun_step, 640) / (coef_up * ((xb - xa) / 640)**2)
assert abs(ratio_up - 1) < 0.05

y_up10 = trace(heun_step, xa, ya, xb, 10)[-1]
err_up10 = y_up10 - yb
rk_up10 = end_error(rk4_step, 10)
estimate_up10 = mu_gap(t_b, math.exp(y_up10)) / heat_and_dz(t_b, math.exp(y_up10))[1]
assert abs(estimate_up10 / err_up10 - 1) < 0.05

# transport of a seed error, upwards and downwards in temperature
seed = 1e-4
gap_start = mu_gap(t_a, math.exp(ya + seed))
growth = {}
for t_end, x_end, y_end, dz_end in ((t_b, xb, yb, dzb), (t_c, xc, yc, dzc)):
    y_seeded = trace(rk4_step, xa, ya + seed, x_end, 400)[-1]
    assert abs(mu_gap(t_end, math.exp(y_seeded)) / gap_start - 1) < 1e-4
    growth[t_end] = (y_seeded - y_end) / seed
    assert abs(growth[t_end] / (dza / dz_end) - 1) < 0.01


# failure of a trace that starts with a finite pressure error
def gap_at_vapour_spinodal(t):
    s_liq, s_vap = spinodal_volumes(t)
    p = pressure(s_vap, t)
    v_liq = root(lambda v: pressure(v, t) - p, (1 + 1e-9) / 3, s_liq)
    return reduced_mu(s_vap, t) - reduced_mu(v_liq, t)


exponent = math.log2(gap_at_vapour_spinodal(1 - 2e-4)
                     / gap_at_vapour_spinodal(1 - 1e-4))
assert abs(exponent - 2) < 0.05
big_seed = 0.01
gap_big = mu_gap(t_a, math.exp(ya + big_seed))
t_fail_predicted = root(lambda t: gap_at_vapour_spinodal(t) - gap_big, 0.8, 0.999)
x_now, y_now, h_fine = xa, ya + big_seed, -2e-4
while x_now > 1.001:
    try:
        y_now = rk4_step(x_now, y_now, h_fine)
    except ValueError:
        break
    x_now += h_fine
t_fail_found = 1 / x_now
assert abs(t_fail_found - t_fail_predicted) < 1e-3

# ---------- example: benzene as a liquid carbon precursor ----------
T0, P0_TORR, HEAT0 = 350.0, 760.0, 31e3      # rough known point, K, Torr, J/mol
T1, STEPS = 300.0, 5                         # bubbler temperature, K


def maxwell_heat(t):
    return heat_and_dz(t, math.exp(maxwell(t)[0]))[0]


t0 = root(lambda t: maxwell_heat(t) - HEAT0 / (R * T0), 0.25, 0.6)
Tc = T0 / t0
y0 = maxwell(t0)[0]
pc_torr = P0_TORR / math.exp(y0)
b = R * Tc / (8 * pc_torr * TORR)
a = 27 * R * Tc * b / 8
v_liq0 = 3 * b * maxwell(t0)[1]
x0, x1 = Tc / T0, Tc / T1
h = (x1 - x0) / STEPS
ys = trace(heun_step, x0, y0, x1, STEPS)
temps = [Tc / (x0 + k * h) for k in range(STEPS + 1)]
refs = [maxwell(T / Tc)[0] for T in temps]
p1 = pc_torr * math.exp(ys[-1])
err1 = math.expm1(ys[-1] - refs[-1])
rk1 = math.expm1(trace(rk4_step, x0, y0, x1, STEPS)[-1] - refs[-1])
coef_down = heun_error_coefficient(x0, x1, 12)
fine = trace(heun_step, x0, y0, x1, 160)[-1] - refs[-1]
ratio_down = fine / (coef_down * ((x1 - x0) / 160)**2)
assert abs(ratio_down - 1) < 0.05
assert abs(err1) < 1e-3
straight = math.expm1(y0 + slope(x0, y0) * (x1 - x0) - refs[-1])

# delivery by a saturated carrier gas
CARRIER, TOTAL = 100.0, 760.0                # sccm, Torr
flow = CARRIER * p1 / (TOTAL - p1)
mol_per_s = flow * 1e-6 * constants.atm / (R * constants.zero_Celsius) / 60
heat1 = R * T1 * maxwell_heat(T1 / Tc)
cooling = mol_per_s * heat1
sensitivity = -slope(x1, ys[-1]) * x1 / T1

# sizes of neglected effects, from rough values for benzene
CP_ROUGH, B_ROUGH, VL_ROUGH = -50.0, -1.0e-3, 90e-6   # J/mol/K, m3/mol, m3/mol
TC_ROUGH, P1_ROUGH = 560.0, 100.0                     # K, Torr at 300 K
T_mid = 0.5 * (T0 + T1)
cp_model = R * ((T_mid + 1) * maxwell_heat((T_mid + 1) / Tc)
                - (T_mid - 1) * maxwell_heat((T_mid - 1) / Tc)) / 2
shift_cp = (CP_ROUGH - cp_model) / R * (math.log(T1 / T0) + T0 / T1 - 1)
B_model = b - a / (R * T0)
shift_gas = (B_ROUGH - B_model) * (P0_TORR - p1) * TORR / (R * T0)
shift_carrier = VL_ROUGH * (TOTAL - p1) * TORR / (R * T1)

# ---------- output ----------
print(f"Known point (rough): {T0:.0f} K, {P0_TORR:.0f} Torr, heat {HEAT0/1e3:.0f} kJ/mol")
print(f"Reduced temperature of known point T0/Tc: {t0:.5f}")
print(f"Reduced pressure of known point p0/pc: {math.exp(y0):.4e}")
print(f"Model critical temperature: {Tc:.1f} K (benzene, rough: {TC_ROUGH:.0f} K)")
print(f"Model critical pressure: {pc_torr:.4e} Torr")
print(f"Parameter a: {a:.5f} Pa m6/mol2")
print(f"Parameter b: {b*1e6:.4f} cm3/mol")
print(f"Model liquid volume at T0: {v_liq0*1e6:.3f} cm3/mol (benzene, rough: {VL_ROUGH*1e6:.0f})")
print(f"Step in x = Tc/T: {h:.5f}; x from {x0:.5f} to {x1:.5f}")
print(f"Slope d ln p/dx at known point: {slope(x0, y0):.5f}")
print("T (K) | p Heun (Torr) | p Maxwell (Torr) | relative error")
for T, y, ref in zip(temps, ys, refs):
    print(f"{T:.3f} | {pc_torr*math.exp(y):.5f} | {pc_torr*math.exp(ref):.5f}"
          f" | {math.expm1(y-ref):.2e}")
print(f"Predicted Heun error of ln p at {T1:.0f} K, {STEPS} steps: {coef_down*h*h:.3e}")
print(f"Observed/predicted Heun error, 160 steps: {ratio_down:.4f}")
print(f"Runge-Kutta relative error at {T1:.0f} K, {STEPS} steps: {rk1:.2e}")
print(f"Relative error of constant slope from T0 to {T1:.0f} K: {straight:.3e}")
print(f"Vapour pressure at {T1:.0f} K: {p1:.2f} Torr = {p1*TORR/1e3:.3f} kPa")
print(f"Carrier flow {CARRIER:.0f} sccm at total pressure {TOTAL:.0f} Torr")
print(f"Precursor flow: {flow:.2f} sccm")
print(f"Heat of vaporization at {T1:.0f} K (model): {heat1/1e3:.2f} kJ/mol")
print(f"Evaporative cooling load: {cooling:.3f} W")
print(f"Pressure sensitivity at {T1:.0f} K: {100*sensitivity:.2f} %/K")
print(f"Temperature slope of heat of vaporization along the curve, model: {cp_model:.2f} J/mol/K (rough true: {CP_ROUGH:.0f})")
print(f"Neglected heat-capacity effect on ln p: {shift_cp:.4f}")
print(f"Second virial coefficient, model: {B_model*1e6:.1f} cm3/mol (rough true: {B_ROUGH*1e6:.0f})")
print(f"Neglected vapour non-ideality effect on ln p: {shift_gas:.4f}")
print(f"Neglected effect on ln p of carrier pressure on the liquid alone: {shift_carrier:.4f}")
print(f"Pressure with these three shifts: {p1*math.exp(shift_cp+shift_gas+shift_carrier):.0f} Torr")
print(f"Rough measured size at {T1:.0f} K: {P1_ROUGH:.0f} Torr; model/rough: {p1/P1_ROUGH:.2f}")
print(f"Reduced trace: T/Tc from {t_a:.2f} to {t_b:.2f}; p/pc {math.exp(ya):.6f} to {math.exp(yb):.6f}")
print(f"dZ at T/Tc = {t_c:.2f}, {t_a:.2f}, {t_b:.2f}: {dzc:.5f}, {dza:.5f}, {dzb:.5f}")
print(f"Heun error of ln p, 10 steps: {err_up10:.4e}")
print(f"Leading-order prediction of that error: {coef_up*((xb-xa)/10)**2:.4e}")
print(f"Estimate D/dZ of that error: {estimate_up10:.4e}")
print(f"Runge-Kutta error of ln p, 10 steps: {rk_up10:.3e}")
print(f"Observed/predicted Heun error, 640 steps: {ratio_up:.4f}")
print(f"Observed orders: Heun {order_heun:.3f}, Runge-Kutta {order_rk4:.3f}")
print(f"Seed-error factor {t_a:.2f} to {t_b:.2f}: {growth[t_b]:.4f} (dZ ratio {dza/dzb:.4f})")
print(f"Seed-error factor {t_a:.2f} to {t_c:.2f}: {growth[t_c]:.4f} (dZ ratio {dza/dzc:.4f})")
print(f"Conserved D for seed error {big_seed:.2f} in ln p: {gap_big:.5e}")
print(f"Failure at T/Tc: predicted {t_fail_predicted:.5f}, found {t_fail_found:.5f}")
print(f"Exponent of D limit in (1 - T/Tc): {exponent:.4f}")
print("success")
```

Output:

```
Known point (rough): 350 K, 760 Torr, heat 31 kJ/mol
Reduced temperature of known point T0/Tc: 0.31329
Reduced pressure of known point p0/pc: 5.1176e-04
Model critical temperature: 1117.2 K (benzene, rough: 560 K)
Model critical pressure: 1.4851e+06 Torr
Parameter a: 0.18384 Pa m6/mol2
Parameter b: 5.8642 cm3/mol
Model liquid volume at T0: 6.542 cm3/mol (benzene, rough: 90)
Step in x = Tc/T: 0.10640; x from 3.19188 to 3.72386
Slope d ln p/dx at known point: -3.34488
T (K) | p Heun (Torr) | p Maxwell (Torr) | relative error
350.000 | 760.00000 | 760.00000 | 0.00e+00
338.710 | 532.39124 | 532.39183 | -1.11e-06
328.125 | 372.90328 | 372.90392 | -1.72e-06
318.182 | 261.15977 | 261.16028 | -1.95e-06
308.824 | 182.87731 | 182.87766 | -1.92e-06
300.000 | 128.04334 | 128.04356 | -1.70e-06
Predicted Heun error of ln p at 300 K, 5 steps: -1.711e-06
Observed/predicted Heun error, 160 steps: 0.9999
Runge-Kutta relative error at 300 K, 5 steps: -2.24e-09
Relative error of constant slope from T0 to 300 K: 1.537e-03
Vapour pressure at 300 K: 128.04 Torr = 17.071 kPa
Carrier flow 100 sccm at total pressure 760 Torr
Precursor flow: 20.26 sccm
Heat of vaporization at 300 K (model): 31.11 kJ/mol
Evaporative cooling load: 0.469 W
Pressure sensitivity at 300 K: 4.16 %/K
Temperature slope of heat of vaporization along the curve, model: -2.15 J/mol/K (rough true: -50)
Neglected heat-capacity effect on ln p: -0.0720
Second virial coefficient, model: -57.3 cm3/mol (rough true: -1000)
Neglected vapour non-ideality effect on ln p: -0.0273
Neglected effect on ln p of carrier pressure on the liquid alone: 0.0030
Pressure with these three shifts: 116 Torr
Rough measured size at 300 K: 100 Torr; model/rough: 1.28
Reduced trace: T/Tc from 0.70 to 0.96; p/pc 0.200458 to 0.847619
dZ at T/Tc = 0.40, 0.70, 0.96: 0.98595, 0.78866, 0.29919
Heun error of ln p, 10 steps: -5.3859e-04
Leading-order prediction of that error: -4.4956e-04
Estimate D/dZ of that error: -5.3782e-04
Runge-Kutta error of ln p, 10 steps: 1.330e-06
Observed/predicted Heun error, 640 steps: 1.0028
Observed orders: Heun 2.008, Runge-Kutta 4.004
Seed-error factor 0.70 to 0.96: 2.6378 (dZ ratio 2.6360)
Seed-error factor 0.70 to 0.40: 0.7999 (dZ ratio 0.7999)
Conserved D for seed error 0.01 in ln p: 7.87418e-03
Failure at T/Tc: predicted 0.96017, found 0.96009
Exponent of D limit in (1 - T/Tc): 1.9876
success
```
